\section*{When Two Selectively Coated Pads Grow Together}

\section*{The question}

Two flat pads lie in a surface, level with it. Their facing edges are straight and parallel, and the gap between them is $s=20$ nm wide before deposition. An oxide film is grown by area-selective atomic layer deposition: it forms on the pads and on film already present, but not on the passivated surface between them.

Growth is isotropic, with $g=0.10$ nm per cycle. This means that in each cycle the film spreads to every point above the surface that lies within a distance $g$ of the film present before that cycle. On a smooth part of the film this moves the surface by $g$ along its own normal. The rule also covers a sharp edge, where no single normal exists.

Unless a part says otherwise, both pads start to grow in the first cycle, every pulse saturates all the exposed film, the gap stays free of nuclei, and the passivating layer has negligible thickness. The film is treated as a continuum. Since nothing varies along the edges, a cross-section perpendicular to them is enough. Let $x$ be the distance from the left pad's edge into the gap, and $z$ the height above the surface. The left pad occupies $x\le 0$ and the right pad $x\ge s$, both at $z=0$.

\section*{Part (a): one edge}

\textbf{Question.} Consider the left pad alone. Find the cross-section of its film after $N$ cycles, and the distance by which the foot of the film has moved into the gap.

\textbf{Answer.} The first step is to turn the rule for one cycle into a statement about $N$ cycles. The claim is that after $N$ cycles the film consists of all points with $z\ge 0$ that lie within
\begin{equation}
R=gN
\end{equation}
of the pad. For $N=1$ this is the growth rule itself, applied to the bare pad. Suppose that it holds after $n$ cycles, and consider the next one.

A point $P$ added in cycle $n+1$ lies within $g$ of some film point $Q$, and $Q$ lies within $gn$ of some pad point $A$. By the triangle inequality,
\begin{equation}
|PA|\le |PQ|+|QA|\le g+gn=g(n+1).
\end{equation}
The film therefore reaches no further than claimed.

It also reaches that far. Let $P$ be any point with $z\ge0$ and $|PA|\le g(n+1)$ for some pad point $A$. Choose $Q$ on the straight line from $A$ to $P$, at the fraction $n/(n+1)$ of the way. Then
\begin{align}
|QA|&=\frac{n}{n+1}\,|PA|\le gn,\\
|PQ|&=\frac{1}{n+1}\,|PA|\le g .
\end{align}
The first line says that $Q$ was already film after $n$ cycles. The second says that $P$ is filled in the next cycle. The line from $A$ to $P$ stays at $z\ge0$ because both its ends do, so $Q$ is an allowed film point. This proves the claim for every $N$.

The shape now follows from finding the pad point nearest to $(x,z)$. Above the pad, where $x\le0$, the nearest point is directly below, at distance $z$. Beyond the edge, where $x>0$, it is the edge itself, at distance $\sqrt{x^2+z^2}$. The film is therefore bounded by
\begin{align}
z&=R &&\text{for } x\le0,\\
x^2+z^2&=R^2 &&\text{for } 0<x\le R .
\end{align}
It is a flat layer of thickness $gN$ that ends in a quarter circle of radius $gN$. Setting $z=0$ in the second line gives the position of the foot:
\begin{equation}
x_{\rm foot}=gN .
\end{equation}
The film spreads sideways over the passivated surface by as much as it thickens on the pad. Selectivity prevents growth from starting on the gap, but it does not prevent film from covering the gap from the side. That this starts in the first cycle rests on the passivating layer having negligible thickness; part (g) returns to this point.

\section*{Part (b): contact}

\textbf{Question.} Show that the two films first touch after 100 cycles, and find where they touch. What situation would the quotient $s/g$ describe instead?

\textbf{Answer.} The argument of part (a) did not depend on the pad being a single piece, so with two pads the film is the set of points within $gN$ of either one. At height $z\le gN$ the left film extends to $x=\sqrt{(gN)^2-z^2}$. By symmetry the right film extends equally far from its own edge. Before contact, the opening at height $z$ is the original gap less both advances:
\begin{equation}
w(z,N)=s-2\sqrt{(gN)^2-z^2}.
\end{equation}
The square root is largest at $z=0$, so the opening is narrowest at the surface, and contact must occur there first. At the surface
\begin{equation}
w(0,N)=s-2gN .
\end{equation}
The factor 2 is present because two fronts approach each other. The gap closes at $2g=0.20$ nm per cycle although each front advances by only 0.10 nm. Starting from 20 nm, the opening is 15 nm after 25 cycles, 10 nm after 50 and 5 nm after 75.

The films touch when $w(0,N)=0$:
\begin{equation}
N_{\rm c}=\frac{s}{2g}
=\frac{20\ \text{nm}}{2\times0.10\ \text{nm per cycle}}
=100\ \text{cycles}.
\end{equation}
After 99 cycles the model still leaves an opening of $20-2\times0.10\times99=0.20$ nm, so cycle 100 is the first that closes it. Each foot has then travelled $0.10\times100=10$ nm, and they meet at the midplane $x=s/2=10$ nm. The film on the pads is also 10 nm thick. If $s/(2g)$ were not a whole number, contact would occur in the next whole cycle.

The quotient $s/g=20/0.10=200$ cycles describes a gap crossed by one front alone, as when the second pad does not grow.

Joining here means first contact along a line at the surface. Above that line the two quarter circles curve away from each other, and a notch remains.

\section*{Part (c): after contact}

\textbf{Question.} Deposition continues beyond contact. Find the film height at the midplane after 105, 110 and 125 cycles, and compare it with the thickness on the pads. Why does this height at first rise by much more than $g$ per cycle?

\textbf{Answer.} A point at the midplane is equally far from both pad edges. At height $h$ this distance is $\sqrt{(s/2)^2+h^2}$. The top of the film lies where the distance equals $gN$, so
\begin{align}
(gN)^2&=\left(\frac{s}{2}\right)^2+h^2,\\
h(N)&=\sqrt{(gN)^2-\left(\frac{s}{2}\right)^2}
\qquad (N\ge N_{\rm c}).
\end{align}
At $N=100$ this gives $h=0$, in agreement with part (b). For the three later cycles,
\begin{align}
h(105)&=\sqrt{10.5^2-10^2}\ \text{nm}=3.20\ \text{nm},\\
h(110)&=\sqrt{11.0^2-10^2}\ \text{nm}=4.58\ \text{nm},\\
h(125)&=\sqrt{12.5^2-10^2}\ \text{nm}=7.50\ \text{nm}.
\end{align}
The pad film is 10.5, 11.0 and 12.5 nm thick at these cycles. After 125 cycles the notch is still $12.5-7.5=5.0$ nm deep.

These heights can be tested without using the quarter circle. When the one-cycle rule is applied numerically to a height profile, again and again, contact occurs at cycle 100 and the midplane heights are 3.19, 4.57 and 7.50 nm.

To find the rate of rise, treat $N$ as continuous and differentiate $h^2=(gN)^2-(s/2)^2$:
\begin{equation}
2h\,\frac{dh}{dN}=2g^2N
\quad\Longrightarrow\quad
\frac{dh}{dN}=g\,\frac{gN}{h}.
\end{equation}
Since $h<gN$, the rate exceeds $g$, and just after contact, where $h$ is small, it is much larger. No surface element moves faster than before. The height $h$ marks the point where two steep fronts cross, and a small sideways advance of steep fronts raises their crossing point a long way.

The early rise has a simple form. Write $N=N_{\rm c}+n$ and use $s/2=gN_{\rm c}$:
\begin{align}
h^2&=g^2\left[(N_{\rm c}+n)^2-N_{\rm c}^2\right]\\
&=g^2\left(2N_{\rm c}n+n^2\right)
\approx 2g^2N_{\rm c}n \qquad (n\ll 2N_{\rm c}).
\end{align}
The height thus starts as the square root of the number of extra cycles. For $n=5$ the approximation gives $0.10\sqrt{2\times100\times5}=3.2$ nm, which agrees with the full formula at this precision. This early rise takes place at the bottom of a very narrow notch, and part (g) shows that it should not be taken literally for a real film.

In the opposite limit, $gN\gg s/2$, the notch becomes shallow. Its depth is
\begin{align}
gN-h&=\frac{(gN)^2-h^2}{gN+h}
=\frac{(s/2)^2}{gN+h}\\
&\approx\frac{s^2}{8gN},
\end{align}
where the last step uses $h\approx gN$. The notch fades in inverse proportion to the film thickness, and in this model it does not vanish after any finite number of cycles.

\section*{Part (d): keeping the pads apart}

\textbf{Question.} The pads must remain separated by an opening of at least 5.0 nm. How many cycles are allowed, and how thick is the film then?

\textbf{Answer.} The opening is narrowest at the surface, so the condition is
\begin{equation}
s-2gN\ge w_{\min}
\quad\Longrightarrow\quad
N\le\frac{s-w_{\min}}{2g}.
\end{equation}
With the given numbers,
\begin{equation}
N\le\frac{20-5.0}{2\times0.10}=75\ \text{cycles},
\end{equation}
and the film is $0.10\times75=7.5$ nm thick. In terms of the thickness $t=gN$, the condition reads $t\le(s-w_{\min})/2$. The growth per cycle has dropped out: for isotropic growth from both pads, a smaller $g$ takes more cycles but does not raise this limit on the thickness. Since only whole cycles can be run, the thickness reached may fall short of the limit by less than $g$. This limit assumes a clean gap and the stated initial width. Parts (e) and (f) show how it can be undercut.

\section*{Part (e): imperfect edges and unequal growth}

\textbf{Question.} Find the contact cycle in each of these cases, with all other settings as before. (i) The right pad starts to grow 10 cycles late. (ii) The film grows sideways at only 0.8 of its vertical rate. (iii) The gap is 2.0 nm narrower.

\textbf{Answer.} (i) Let the delay be $d$ cycles. After $N\ge d$ cycles the left foot has advanced by $gN$ and the right foot by $g(N-d)$. They meet when the advances add up to the gap:
\begin{align}
gN+g(N-d)&=s,\\
2gN&=s+gd,\\
N&=\frac{s}{2g}+\frac d2 .
\end{align}
For $d=10$ this gives $100+5=105$ cycles. Contact is postponed by half the delay, because the left front keeps moving while the right pad is idle. The formula requires $N\ge d$, which means $d\le s/g=200$. At $d=200$ it gives 200 cycles, the one-sided result of part (b). For a longer delay the left film has already reached the right pad, and the contact cycle stays at 200.

(ii) Let the sideways rate be $rg$ and the vertical rate $g$. The disc by which each film point spreads in one cycle is then replaced by an ellipse with horizontal semi-axis $rg$ and vertical semi-axis $g$. Measuring horizontal distances in the stretched coordinate $x/r$ turns this ellipse back into a circle of radius $g$, and turns the gap into $s/r$. The result of part (b) then applies to the stretched gap:
\begin{equation}
N=\frac{s/r}{2g}=\frac{s}{2rg}
=\frac{20}{2\times0.8\times0.10}=125\ \text{cycles}.
\end{equation}
A sideways rate lower by 20\% postpones contact by 25\%, because the rate stands in the denominator. The pad film is 12.5 nm thick at contact instead of 10 nm.

(iii) The gap is now 18 nm, and
\begin{equation}
N=\frac{18}{2\times0.10}=90\ \text{cycles}.
\end{equation}
This case also shows what rough edges do. Two films that each reach a distance $gN$ from their pads first touch when $2gN$ equals the shortest distance between the pads. If that distance is 18 nm at one place, the first bridge forms there after 90 cycles, even if the average gap is 20 nm. The average gap is therefore the wrong quantity for judging whether two pads are still separate.

\section*{Part (f): a nucleus in the gap}

\textbf{Question.} The passivation fails at one point, and a nucleus of negligible initial size forms in the gap. It then grows like the rest of the film. Find the cycle at which the pads are joined through it if it lies (i) at the centre, present from the start; (ii) at the centre, formed after 20 cycles; (iii) 5.0 nm from one edge, present from the start.

\textbf{Answer.} Take the cross-section through the nucleus. It divides the gap into two parts, and each part is closed by two fronts, one from a pad and one from the nucleus.

For a central nucleus formed after $m$ cycles, each part is $s/2$ wide. The pad front has advanced by $gN$ and the nucleus has radius $g(N-m)$. Both parts close when
\begin{align}
gN+g(N-m)&=\frac s2,\\
2gN&=\frac s2+gm,\\
N&=\frac{s}{4g}+\frac m2 .
\end{align}
In case (i), $m=0$ and
\begin{equation}
N=\frac{20}{4\times0.10}=50\ \text{cycles}.
\end{equation}
In case (ii), $m=20$ and $N=50+10=60$ cycles. The formula holds for $m\le N$, which means $m\le s/(2g)=100$. At $m=100$ it gives 100 cycles: a nucleus formed as late as that no longer matters, since the pad films meet without it.

In case (iii) the parts are 5.0 and 15 nm wide. The smaller one closes after $5.0/0.20=25$ cycles, but the pads are joined only when the larger one has closed as well:
\begin{equation}
N=\frac{15}{2\times0.10}=75\ \text{cycles}.
\end{equation}
The larger part cannot be narrower than $s/2$, so the centre is the most harmful place for a single nucleus. One nucleus present from the start brings contact forward to between 50 and 100 cycles, depending on its position.

Such a bridge is local. Away from the nucleus the gap is still open when the bridge forms. If the films on the two pads must not be joined anywhere, one bridge is nevertheless enough to cause failure. The 75 cycles allowed in part (d) would then be too many: with a central nucleus present from the start, the pads are joined 25 cycles earlier.

\section*{Part (g): how literally to take the answer}

\textbf{Question.} Suppose that the film is aluminium oxide with a density of about 3.0 g/cm$^3$ and a molar mass of 102 g/mol for Al$_2$O$_3$, and that a precursor molecule is about 0.7 nm across. Estimate the mean thickness of one atomic layer, taken as the cube root of the volume per AlO$_{1.5}$ unit. Find also the cycle at which the opening equals the size of a precursor molecule. What do these numbers say about the result of part (b), and how does the model compare with a real process?

\textbf{Answer.} One AlO$_{1.5}$ unit is half of an Al$_2$O$_3$ unit, so its volume is
\begin{equation}
v=\frac{102/2\ \text{g/mol}}
{3.0\ \text{g/cm}^3\times6.02\times10^{23}\ \text{mol}^{-1}}
=2.8\times10^{-23}\ \text{cm}^3=0.028\ \text{nm}^3 ,
\end{equation}
and the mean layer thickness is $v^{1/3}=0.30$ nm. One cycle deposits $0.10/0.30\approx0.33$ of a layer. The growth per cycle is therefore an average over many surface sites. No real front moves forward by 0.10 nm everywhere at once.

The opening equals the precursor size when
\begin{equation}
N=\frac{20-0.7}{2\times0.10}=96.5\ \text{cycles}.
\end{equation}
From about this point on, a molecule no longer fits between the two feet, and the continuum rule cannot be trusted in detail. The value 96.5 is not a corrected contact cycle. It marks where the model loses its footing. The opening of 0.20 nm left after 99 cycles is thinner than one atomic layer and has no literal meaning. The narrow region is also not confined to the feet. Setting $w(z,N)=0.7$ nm in the formula of part (b) shows that the opening is narrower than a molecule up to $z=2.6$ nm at $N=100$, and up to $z=4.1$ nm at $N=105$, where part (c) puts the bottom of the notch at 3.20 nm. The heights just after contact are therefore as uncertain as the contact cycle. Even with perfect edges and perfect selectivity, the result is best read as follows: after about 100 cycles the films have come within a molecular distance of each other. Whether they then join at the foot, join later and higher up over a void, or leave a thin seam depends on how precursor reaches the slot, which the model does not describe.

As for the real case, 0.10 nm per cycle is in the rough range of aluminium oxide grown from trimethylaluminium and water, and the density and molecular size used here are rough typical values. One assumption open to doubt is that the gap stays free of nuclei for all 100 cycles, since real passivation is imperfect and can degrade during deposition. Within the model, a single central nucleus present from the start lowers the answer from 100 to 50 cycles. That is a larger shift than any of the three found in part (e), which were 5 cycles later, 25 later and 10 earlier. A second assumption is the negligible thickness of the passivating layer. If an impenetrable layer of thickness $H$ fills the gap, the film must first rise along its side and then spread over its top, so the path to the midplane has length $H+s/2$ and contact occurs after $(H+s/2)/g$ cycles: 110 for $H=1$ nm and 120 for $H=2$ nm. The growth per cycle measured on a flat film is therefore not enough to predict contact between a real pair of pads. Within the model, the contact cycle depends on the smallest local gap, the sideways growth rate, any delay before a pad starts to grow, and the positions and formation times of stray nuclei. The main results are collected in the numerical output below.

\section*{Numbers as computed}
\begin{verbatim}
initial gap: 20.0 nm
growth per cycle, each surface: 0.10 nm
gap closing rate: 0.20 nm per cycle
opening after 0 cycles: 20.00 nm
opening after 25 cycles: 15.00 nm
opening after 50 cycles: 10.00 nm
opening after 75 cycles: 5.00 nm
opening after 99 cycles: 0.20 nm
opening after 100 cycles: 0.00 nm
contact, formula: 100 cycles
contact, simulation: 100 cycles
film thickness on pads at contact: 10.0 nm
contact if only one pad grows, simulation: 200 cycles
cycle 100: pad film 10.0 nm, midway formula 0.00 nm, simulation 0.00 nm
cycle 105: pad film 10.5 nm, midway formula 3.20 nm, simulation 3.19 nm
cycle 110: pad film 11.0 nm, midway formula 4.58 nm, simulation 4.57 nm
cycle 125: pad film 12.5 nm, midway formula 7.50 nm, simulation 7.50 nm
opening to be kept: 5.0 nm
last allowed cycle for it: 75 cycles
film thickness then: 7.5 nm
one pad late by 10 cycles: contact at 105 cycles
sideways/vertical rate 0.8: contact at 125 cycles
gap narrower by 2.0 nm: contact at 90 cycles
central nucleus from the start: contact at 50 cycles
central nucleus after 20 cycles: contact at 60 cycles
nucleus 5.0 nm from one edge, from the start: contact at 75 cycles
rough precursor size: 0.7 nm
opening equals precursor size at: 96.5 cycles
rough film density: 3.0 g/cm3
mean atomic layer thickness: 0.30 nm
layers deposited per cycle: 0.33
\end{verbatim}
